# Dark lines in a forbidden disc: screw axis or centring?

The attempt below is **wrong**: it expects double diffraction to fill a lattice-centring absence as it fills a screw-axis absence. Try to find its faulty line before it is named.

## The model

Take a model of MnSi in space group $P2_13$, with cubic edge $a$ and each species on the sites

$$(u,u,u),\ (\tfrac12+u,\tfrac12-u,-u),\ (-u,\tfrac12+u,\tfrac12-u),\ (\tfrac12-u,-u,\tfrac12+u).$$

Set $u_{\rm Mn}=\tfrac14-\delta$ and $u_{\rm Si}=\tfrac34+\delta$. The assumed value $\delta$ = 0.1 gives the **screw-only** crystal, primitive and without glide planes. The value $\delta=0$ gives a face-**centred** comparison crystal.

Assume a slab of thickness $t$, no absorption, small angles to $[001]$ and zero-layer scattering, so that only reflections $hk0$, written $(h,k)$, take part. With the origin moved to $(\tfrac14,0)$, the sites project to $\pm(p,q)$ and $\pm(\tfrac12+p,\tfrac12-q)$, where $p=u-\tfrac14$ and $q=u$. Gaussian atoms of real strength $w_j$ then give the couplings

$$C_{hk}=2e^{-b(h^2+k^2)}\sum_{j={\rm Mn,Si}}w_j\left[\cos2\pi(hp_j+kq_j)+(-1)^{h+k}\cos2\pi(hp_j-kq_j)\right].$$

Hence

$$C_{h,-k}=C_{-h,k}=(-1)^{h+k}C_{hk},\tag{1}$$

and $C_{h0}=0$ for odd $h$. We drop $C_{00}$, which adds a common phase.

For wavevector length $1/\lambda$ and transverse part $(\xi,\eta)/a$, the beam amplitudes obey the Howie–Whelan equations $d\psi/dz=iM\psi$. The real symmetric matrix $M$ has off-diagonal entries $M_{mn}=C_{m-n}$ and diagonal entries

$$\varepsilon_{hk}=-\frac{\pi\lambda}{a^2}\left[h^2+k^2+2(\xi h+\eta k)\right].$$

For unit incident intensity, beam $g$ has intensity $|S_{g0}|^2$, where $S=e^{iMt}$. Each tilt $(\xi,\eta)$ is one point of a convergent-beam disc.

The assumed parameters are $a$ = 0.45 nm, $\lambda$ = 2.5 pm, $t$ = 30 nm, $b$ = 0.1, $w_{\rm Mn}$ = 0.02 nm⁻¹ and $w_{\rm Si}$ = 0.01 nm⁻¹. All intensities below belong to this model.

## The wrong attempt

**Line 1.** The direct step to $g=(1,0)$ vanishes, but a detour through beam $m$ contributes $C_{g-m}C_mF_m$, with

$$F_m=-\int_0^t dz\int_0^z dz'\,e^{i\varepsilon_g(t-z)+i\varepsilon_m(z-z')}.$$

Estimate $\psi_g$ by keeping just the four two-step detours through $(2,\pm1)$ and $(-1,\pm1)$. By (1), they sum to

$$\psi_g=C_{21}C_{11}\left(F_{2,1}-F_{2,-1}-F_{-1,1}+F_{-1,-1}\right).$$

**Line 2.** Centring, like a screw axis, removes just the direct step. The detours survive, so the screw-only value of $C_{21}C_{11}$ serves for both crystals.

**Line 3 (wrong answer).** At tilt $(-\tfrac14,\tfrac14)$ both crystals give an estimated 100 intensity of 0.00918. A lit 100 disc therefore says nothing about centring.

> **Predict:** what does a centring translation do to a 100 wave?

## The symptom

The translation $\tau=(\tfrac12,\tfrac12)$ leaves the centred crystal's projected potential unchanged. The wave's periodic factor $\sum_m\psi_m e^{2\pi i m\cdot r}$, with $r$ in cell units, equals 1 at the entrance face. Its evolution is unique, so it keeps that translation symmetry at every depth.

Yet its 100 term changes sign under $\tau$. Line 3 predicts a wave that breaks a symmetry shared by the crystal and the entrance condition.

> **Predict:** which quantity was carried over without being recalculated?

## The faulty line

Line 1 is a truncated estimate, but the symmetry fault lies in Line 2. The coupling formula gives

$$C_{21}C_{11}=8e^{-7b}\left(w_{\rm Mn}^2-w_{\rm Si}^2\right)\sin^2(4\pi\delta)\cos(2\pi\delta),$$

which vanishes at $\delta=0$. Centring removes these detours along with the direct step.

> **Predict:** can a longer path get through?

## The mended derivation

**Centring.** Invariance under $\tau$ requires $C_m=e^{2\pi i m\cdot\tau}C_m$, so every nonzero step has integer $m\cdot\tau$. Any sum of such steps also has an integer product with $\tau$. Since $g\cdot\tau=\tfrac12$, no path of any length reaches 100, at any tilt.

**Screw axis.** Here allowed steps can add up to a forbidden reflection: $(2,1)+(-1,-1)=(1,0)$. Paths exist, and a zero must come from their cancellation.

> **Predict:** for $g=(H,0)$ with $H$ odd, which mirror maps of the beam indices preserve both the pair $\{0,g\}$ and every $\varepsilon_{hk}$?

There is one for each of two lines of tilts:

- **A:** $(h,k)\to(h,-k)$, when $\eta=0$.
- **B:** $(h,k)\to(H-h,k)$, when $\xi=-H/2$, the Bragg condition $\varepsilon_g=0$.

Write either map as $m\to m'$, and let $\sigma_m=(-1)^{h+k}$. Equation (1) gives $M_{m'n'}=\sigma_m\sigma_nM_{mn}$. In each power of $M$ the intermediate signs square to one, so

$$S_{m'n'}=\sigma_m\sigma_nS_{mn}.$$

Map A fixes both $0$ and $g$, and $\sigma_g=-1$. Thus $S_{g0}=-S_{g0}=0$: each path cancels its mirror image.

Map B exchanges $0$ and $g$, giving $S_{0g}=-S_{g0}$. Because $M$ is symmetric, so is $S$, and again $S_{g0}=0$: each path cancels its reversed image.

These are the **Gjønnes–Moodie lines**, A along $g$ and B across it. The argument leaves $t$, $\lambda$ and $w_j$ free, so within the zero-layer premises both lines are dark at all thicknesses and voltages.

## The size of the error

Evaluate $S$ for the 20 beams with $-1\le h\le2$ and $-2\le k\le2$, a set that both maps preserve for $H=1$. The 100 intensities are:

| Tilt $(\xi,\eta)$ | Attempt, either crystal | Mended, screw-only | Mended, centred |
|---|---|---|---|
| $(-\tfrac14,\tfrac14)$, off both lines | 0.00918 | 0.00110 | 0 |
| $(-\tfrac14,0)$, A line | 0 | 0 | 0 |
| $(-\tfrac12,\tfrac14)$, B line | 0 | 0 | 0 |

For the centred crystal, the whole predicted intensity of 0.00918 is spurious. At tilt $(-\tfrac14,\tfrac14)$, the attempt finds no difference between the crystals, whereas the 20-beam model gives a difference of 0.00110 of the incident intensity. For the screw-only crystal at this tilt, the attempt gives 8.4 times the 20-beam value because Line 1 keeps just four two-step detours. A lit 100 disc excludes the face-centred crystal, and its dark cross follows from the screw axis.